# Overdamped diffusion over a cosine barrier

## The problem

A particle of mass $m$ moves along a line in the periodic potential

$$V(x)=\frac E2\left[1-\cos\frac{2\pi x}{a}\right],\qquad E>0,$$

in contact with a bath at temperature $T$. The minima lie at multiples of $a$, and $E$ is the barrier between them. The bath exerts a friction force $-m\gamma v$, where $\gamma$ is a rate, and the random force that keeps the particle in thermal equilibrium. Write $\beta=1/kT$ and $z=E/2kT$.

Parts (a) to (e) take the overdamped limit, in which the velocity relaxes before the particle moves appreciably. In a short time $dt$ the displacement then has mean $-D_0\beta V'(x)\,dt$ and variance $2D_0\,dt$, with $D_0=kT/(m\gamma)$. The long-time diffusion coefficient $D$ is defined by $\langle x^2\rangle\to2Dt$. Angle brackets around a periodic function of $x$ alone denote its average over one period, with uniform weight.

## (a) Exit from a well

**Question.** The particle starts at $x=0$. Find the mean time $\tau$ at which it first reaches $a$ or $-a$, in terms of period averages.

**Answer.** Let $T_e(x)$ be the mean exit time from a starting point $x$ in $(-a,a)$. After a time $dt$ the particle has moved by $\delta$, and the remaining mean time is $T_e(x+\delta)$. Hence

$$T_e(x)=dt+\langle T_e(x+\delta)\rangle_\delta
=dt+T_e-D_0\beta V'T_e'\,dt+D_0T_e''\,dt .$$

The last term is half the variance times $T_e''$. Cancelling $T_e$ and dividing by $dt$,

$$D_0\,(T_e''-\beta V'T_e')=-1,\qquad T_e(\pm a)=0 .$$

Multiplication by $e^{-\beta V}$ makes the left side a total derivative:

$$\left(e^{-\beta V}T_e'\right)'=-\frac{e^{-\beta V}}{D_0}.$$

Since $V$ is even, $T_e$ is even and $T_e'(0)=0$. With $G(y)=\int_0^y e^{-\beta V(s)}ds$, one integration gives $T_e'(y)=-e^{\beta V(y)}G(y)/D_0$. Integrating from $0$ to $a$ and using $T_e(a)=0$,

$$\tau=T_e(0)=\frac{J}{D_0},\qquad J=\int_0^a e^{\beta V(y)}G(y)\,dy .$$

The potential is also symmetric about the barrier top, $V(a-y)=V(y)$, so $G(a-y)=G(a)-G(y)$. Replacing $y$ by $a-y$ in $J$ gives

$$J=\int_0^a e^{\beta V(y)}\,[G(a)-G(y)]\,dy=G(a)\int_0^a e^{\beta V}dy-J .$$

Therefore $2J=a^2\langle e^{-\beta V}\rangle\langle e^{\beta V}\rangle$, and

$$\tau=\frac{a^2}{2D_0}\,\langle e^{\beta V}\rangle\langle e^{-\beta V}\rangle .$$

## (b) From exit time to diffusion

**Question.** Obtain $D$ from $\tau$.

**Answer.** On exit the particle is at a neighbouring minimum, and by periodicity the same problem starts again. The motion is thus a sequence of independent steps $\pm a$. Reflection symmetry makes the two signs equally likely and gives both the same distribution of durations, so the sign of a step is independent of how long it took. After $N$ completed steps the mean square displacement is $a^2\langle N\rangle$, and $\langle N\rangle/t\to1/\tau$ at long times.

The particle is always within $a$ of the last minimum counted. This remainder changes $\langle x^2\rangle$ by at most a term of order $\sqrt t$, which is negligible beside $t$. Hence $2D=a^2/\tau$, or

$$D=\frac{D_0}{\langle e^{\beta V}\rangle\langle e^{-\beta V}\rangle},$$

the Lifson-Jackson formula. One factor measures the difficulty of passing the high regions, the other the time spent in the low ones. A constant added to $V$ cancels between them.

## (c) The cosine potential

**Question.** Evaluate the averages, and find the first effect of a weak barrier.

**Answer.** Put $\theta=2\pi x/a$, so that $\beta V=z(1-\cos\theta)$. The modified Bessel function of order zero is

$$I_0(z)=\frac1{2\pi}\int_0^{2\pi}e^{z\cos\theta}d\theta .$$

It is even in $z$, because $\theta\to\theta+\pi$ reverses the cosine. Then

$$\langle e^{\beta V}\rangle=e^{z}I_0(z),\qquad \langle e^{-\beta V}\rangle=e^{-z}I_0(z).$$

The exponentials cancel in the product:

$$\boxed{D=\frac{D_0}{I_0(E/2kT)^2}}$$

Within the overdamped model this holds for any ratio $E/kT$.

For $z\ll1$, expand the exponential in the integral. The linear term averages to zero and $\langle\cos^2\theta\rangle=\tfrac12$, so $I_0\approx1+z^2/4$ and

$$D\approx D_0\left(1-\frac{z^2}{2}\right)=D_0\left[1-\frac18\left(\frac{E}{kT}\right)^2\right].$$

The slowing is of second order for any periodic potential. The product $\langle e^{\beta V}\rangle\langle e^{-\beta V}\rangle$ is unchanged by $V\to-V$, and its expansion begins $1+\beta^2\left(\langle V^2\rangle-\langle V\rangle^2\right)$. For the cosine this is $1+z^2/2$.

## (d) The high-barrier limit

**Question.** Find $D$ for $E\gg kT$, with the first two relative corrections in $kT/E$.

**Answer.** By symmetry $I_0=(1/\pi)\int_0^\pi e^{z\cos\theta}d\theta$. Substitute $s=1-\cos\theta$. Then $ds=\sin\theta\,d\theta$ and $\sin\theta=\sqrt{s(2-s)}$, so

$$I_0(z)=\frac{e^z}{\pi}\int_0^2\frac{e^{-zs}}{\sqrt{2s}}\left(1-\frac s2\right)^{-1/2}ds .$$

For large $z$ small $s$ dominates. Expand the bracket as $1+s/4+3s^2/32+\dots$ and extend the upper limit to infinity, which adds only exponentially small terms. The integrals needed are

$$\int_0^\infty s^{n-1/2}e^{-zs}ds=\sqrt{\frac{\pi}{z}}\times\left\{1,\ \frac1{2z},\ \frac3{4z^2}\right\},\quad n=0,1,2 .$$

They give

$$I_0(z)\approx\frac{e^z}{\sqrt{2\pi z}}\left(1+\frac1{8z}+\frac9{128z^2}\right).$$

The square of the bracket is $1+1/(4z)+5/(32z^2)$ to this order. Its reciprocal is $1-1/(4z)+(1/16-5/32)/z^2$, so

$$\frac1{I_0^2}\approx2\pi z\,e^{-2z}\left(1-\frac1{4z}-\frac3{32z^2}\right).$$

Now $2z=E/kT$ and $D_0=kT/(m\gamma)$. The leading term is

$$\boxed{D\to D_0\,\frac{\pi E}{kT}\,e^{-E/kT}=\frac{\pi E}{m\gamma}\,e^{-E/kT}}$$

and the correction factor is

$$1-\frac{kT}{2E}-\frac38\left(\frac{kT}{E}\right)^2 .$$

The factor $kT$ in $D_0$ cancels the $1/kT$ from the Bessel functions. The prefactor is therefore independent of temperature if $\gamma$ is. If $D_0$ is held fixed instead, the prefactor varies as $1/T$.

## (e) The apparent activation energy

**Question.** Find $E_a=-d\ln D/d\beta$ at fixed $\gamma$ and at fixed $D_0$.

**Answer.** At fixed $\gamma$, $\ln D=-\ln\beta-2\ln I_0(\beta E/2)+\text{const}$. Since $I_0'=I_1$,

$$E_a^{(\gamma)}=kT+E\,\frac{I_1(z)}{I_0(z)},\qquad E_a^{(D_0)}=E\,\frac{I_1(z)}{I_0(z)} .$$

For a high barrier, part (d) gives $\ln I_0\approx z-\tfrac12\ln(2\pi z)+1/(8z)$. Differentiation yields $I_1/I_0\approx1-1/(2z)-1/(8z^2)$. With $1/z=2kT/E$,

$$E_a^{(\gamma)}\approx E-\frac{(kT)^2}{2E},\qquad E_a^{(D_0)}\approx E-kT-\frac{(kT)^2}{2E}.$$

For a high barrier, an Arrhenius slope thus gives $E$ with an error only of second order in $kT$ when $\gamma$ is constant, but is too low by about $kT$ when $D_0$ is constant.

## (f) Comparison with transition-state theory

**Question.** Express the high-barrier result as a hopping rate and compare it with the transition-state rate.

**Answer.** If hops occur at rate $k_h$ in each direction, then $\tau=1/(2k_h)$ and $D=a^2/(2\tau)=a^2k_h$. The angular frequency in the well follows from

$$\omega^2=\frac{V''(0)}m=\frac{2\pi^2E}{ma^2},$$

and the barrier top has the same curvature with opposite sign. Substituting $\pi E/m=a^2\omega^2/2\pi$ into part (d),

$$k_h=\frac{\omega^2}{2\pi\gamma}\,e^{-E/kT},$$

which is the Kramers rate for strong friction.

Transition-state theory counts every forward crossing of the top as a completed hop. With $v_T=\sqrt{kT/m}$, the mean forward speed, counting backward movers as zero, is $v_T/\sqrt{2\pi}$. The probability density at the top is $e^{-\beta E}$ divided by the configuration integral of the well, which in the harmonic approximation is $\sqrt{2\pi}\,v_T/\omega$. Hence

$$k_{\rm TST}=\frac{v_T}{\sqrt{2\pi}}\,\frac{\omega}{\sqrt{2\pi}\,v_T}\,e^{-\beta E}=\frac{\omega}{2\pi}\,e^{-E/kT},\qquad \frac{k_{\rm TST}}{k_h}=\frac\gamma\omega .$$

Both rates have the same exponential. For $\gamma\gg\omega$ the particle crosses the top many times before it settles, and the count overestimates the rate by $\gamma/\omega$.

## (g) The first effect of inertia

**Question.** Find the leading correction to $D$ when $\omega/\gamma$ is small but not zero, at fixed $E/kT$.

**Answer.** Integrating the velocity correlation gives $D=\int_0^\infty\langle v(t)v(0)\rangle_{\rm eq}\,dt=\langle v\,g\rangle_{\rm eq}$, where $g(x,v)$ is the time integral of the mean later velocity for a start at $(x,v)$. It obeys

$$v\,\partial_xg-\frac{V'}m\partial_vg+\gamma\,(v_T^2\partial_v^2-v\,\partial_v)g=-v .$$

Write $g=A(x)+vB(x)+(v^2-v_T^2)C(x)+\dots$ and compare coefficients, using $V'/m=v_T^2\beta V'$:

- Order $1$: $B'-\beta V'B=0$, so $B=c\,e^{\beta V}$.
- Order $v$: $A'+2v_T^2(C'-\beta V'C)-\gamma B=-1$.
- Order $v^2-v_T^2$: $C\approx B'/(2\gamma)$ for strong friction.

Average the second line over a period, where $A'$ and $C'$ drop out. Insert $C$ and integrate by parts, $-\langle V'B'\rangle=\langle V''B\rangle$:

$$\gamma\langle B\rangle-\frac1{m\gamma}\langle V''B\rangle=1 .$$

Here $V''=m\omega^2\cos\theta$ and $B\propto e^{-z\cos\theta}$, so $\langle V''B\rangle=-m\omega^2\langle B\rangle I_1/I_0$. The equilibrium average gives $D=v_T^2c/\langle e^{-\beta V}\rangle$, with $c=\langle B\rangle/\langle e^{\beta V}\rangle$. Therefore

$$D\approx\frac{D_0}{I_0(z)^2}\left[1-\frac{\omega^2}{\gamma^2}\frac{I_1(z)}{I_0(z)}\right].$$

Without the $V''$ term this is again the Lifson-Jackson formula. This route used no reflection symmetry, so the Lifson-Jackson formula, with the averages taken over the whole unit, also covers a long repeat unit containing unequal barriers. The Bessel-function forms, including the inertia bracket above, are special to the cosine.

For a weak barrier, small $\omega/\gamma$ is not enough to justify the inertia correction. Since $\omega=2\pi\sqrt z\,v_T/a$, this ratio can be small merely because $z$ is. The distance $v_T/\gamma$ over which the velocity is forgotten must also be small compared with $a/2\pi$.

## (h) Oxygen in silica

**Question.** Dry thermal oxidation of silicon requires O$_2$ to pass through amorphous SiO$_2$. Take the rough values $E=1.2$ eV, $a=0.5$ nm, $T=1273$ K and $m=32$ u, with an effective $\gamma=3\times10^{14}$ s$^{-1}$. Evaluate $D$ and judge the model.

**Answer.** Here $kT=0.1097$ eV, so $z=1.2/(2\times0.1097)=5.47$ and $I_0(z)=41.5$. With $D_0=1.10\times10^{-5}$ cm$^2$/s,

$$D=\frac{1.1025\times10^{-5}}{(41.535)^2}=6.4\times10^{-9}\ \text{cm}^2/\text{s}=6.4\times10^5\ \text{nm}^2/\text{s}.$$

Two numerical solutions that do not use the Bessel formula support $D/D_0=5.797\times10^{-4}$. The exit-time equation of part (a), solved on a grid, gives $5.795\times10^{-4}$. The decay rate of a long-wavelength density modulation gives $5.796\times10^{-4}$.

The Arrhenius form gives

$$3.79\times10^{-4}\times1.775\times10^{-5}=6.7\times10^{-9}\ \text{cm}^2/\text{s}.$$

The full result is $0.950$ of this, and the two corrections of part (d) predict $0.951$. At fixed $\gamma$ the apparent activation energy is $1.194$ eV, close to $E$; at fixed $D_0$ it is $1.084$ eV. Between 1073 and 1373 K, at fixed $\gamma$, $D$ rises from $8.4\times10^{-10}$ to $1.41\times10^{-8}$ cm$^2$/s.

**Friction.** With $\omega=1.69\times10^{13}$ s$^{-1}$, $\gamma/\omega=17.7$. Numerical solution of the equation in part (g) gives an inertia factor of $0.997$, so the overdamped formula is consistent with the chosen $\gamma$. That choice is itself doubtful. The velocity would be forgotten over $v_T/\gamma=0.002$ nm, far less than an atomic spacing. A memory length of $0.1$ nm, taken as a more plausible trial value, gives $\gamma=5.8\times10^{12}$ s$^{-1}$ and $\gamma/\omega=0.34$. The overdamped formula then predicts $3.3\times10^{-7}$ cm$^2$/s, whereas the solution with inertia gives $1.0\times10^{-7}$ cm$^2$/s. The latter is near the transition-state value $a^2k_{\rm TST}=1.2\times10^{-7}$ cm$^2$/s.

**Other neglected effects.** The estimates below are made separately, not combined. The quantum one also leaves out friction.

- *Quantum motion.* Let $u=\hbar\omega/kT$, with $\hbar\omega=11.1$ meV. Quantizing the harmonic well multiplies the rate by $\sinh(u/2)/(u/2)$, and thermal averaging of the transmission through a parabolic top multiplies it by $(u/2)/\sin(u/2)$. The product is $1.0009$ in this frictionless estimate, so tunnelling is negligible here.
- *Unequal barriers.* Suppose the barriers along a line have a Gaussian spread of standard deviation $0.1$ eV, an assumed value, with wells of equal depth. Averaging $\langle e^{\beta V}\rangle$ and $\langle e^{-\beta V}\rangle$ over this distribution multiplies $D$ by $0.68$. The exponential gives high barriers extra weight in the first average, and this average limits $D$ because a particle on a line must cross every barrier in turn.
- *Network geometry.* For four tetrahedral bonds of length $a$, each crossed at rate $k_h$, $D=\tfrac12k_h\sum_ix_i^2$. Since $\sum_ix_i^2=4a^2/3$, this is $\tfrac23a^2k_h$, or two thirds of the value on a line.

**The real case.** Diffusivities of dissolved O$_2$ molecules in silica near this temperature, as distinct from those of oxygen atoms in the network, are roughly $10^{-9}$ to $10^{-8}$ cm$^2$/s. The model lies in that range because $\gamma$ was chosen to put it there, so the agreement is no test of the model. The strong damping is especially open to doubt: the trial friction above raises $D$ about sixteenfold, far more than the geometry or the assumed barrier spread of $0.1$ eV changes it. A wider spread would matter more on a line, but in a connected network the molecule can go around high barriers, so the line estimate should not be carried over to silica. One possibility, not tested here, is that the large effective $\gamma$ stands in for narrow passages between the cages of the network, which would lower the hopping rate through entropy rather than through loss of momentum. If the narrowing is confined to the passage and all else is unchanged, transition-state counting, which is close to the result at the trial friction, gives a sixteenfold reduction for an entropy loss there of $k\ln16\approx2.8k$ relative to the well. This is an estimate for that regime only. Under strong damping the same loss reduces $D$ by less, by an amount that depends on the length of the passage. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
barrier E = 1.20 eV
period a = 0.50 nm
mass m = 32.0 u
temperature T = 1273 K
friction rate gamma = 3.00e+14 1/s
kT = 0.1097 eV
E/kT = 10.939
z = E/2kT = 5.4695
I0(z) = 41.535
I1(z)/I0(z) = 0.9032
D0 = 1.1025e-05 cm2/s
D/D0 from Bessel formula = 5.79651e-04
D/D0 from decay rate = 5.79641e-04
D/D0 from exit time = 5.79548e-04
D = 6.3908e-09 cm2/s
D = 6.3908e+05 nm2/s
Arrhenius prefactor pi E/(m gamma) = 3.7890e-04 cm2/s
exp(-E/kT) = 1.7751e-05
Arrhenius limit of D = 6.7259e-09 cm2/s
D / Arrhenius limit = 0.95019
1 - x/2 - 3x^2/8, x=kT/E: 0.95116
activation energy, gamma fixed = 1.1936 eV
E - (kT)^2/(2E) = 1.1950 eV
activation energy, D0 fixed = 1.0839 eV
T = 1073 K: D = 8.393e-10, Arrhenius 8.755e-10 cm2/s
T = 1173 K: D = 2.526e-09, Arrhenius 2.647e-09 cm2/s
T = 1273 K: D = 6.391e-09, Arrhenius 6.726e-09 cm2/s
T = 1373 K: D = 1.411e-08, Arrhenius 1.492e-08 cm2/s
omega (well and top) = 1.6902e+13 1/s
gamma/omega = 17.75
Kramers rate per direction = 2.6903e+06 1/s
TST rate per direction = 4.7752e+07 1/s
TST value a^2 k = 1.1938e-07 cm2/s
thermal speed sqrt(kT/m) = 575.1 m/s
velocity memory length, chosen gamma = 0.00192 nm
inertia factor, chosen gamma = 0.99715
inertia factor, gamma/10 = 0.8094
gamma for memory length 0.1 nm = 5.751e+12 1/s
gamma/omega for that friction = 0.340
D there, overdamped formula = 3.334e-07 cm2/s
D there, with inertia = 9.953e-08 cm2/s
inertia factor there = 0.2986
hbar omega = 11.13 meV
quantum factor, frictionless = 1.00086
barrier spread (std. dev.) = 0.10 eV
factor from barrier spread in 1D = 0.682
factor for four-coordinated network = 0.6667
```
